**Ewald energy of a disordered silica cell and its independence of the splitting parameter**

The program builds a 192-atom silica network and sums its point-charge Coulomb energy as $E_{\rm real}+E_{\rm rec}+E_{\rm self}$. Here $\alpha$ is the splitting parameter, and `r_cut` and `k_cut` are the real-space and reciprocal-space cutoffs, chosen anew for each $\alpha$ from a tolerance. It asserts that five values of $\alpha$ agree with a tighter reference to within $10^{-6}$ eV per cell; the output shows a spread of $3.4\times10^{-8}$ eV. It also asserts that looser requested tolerances are met, that frozen cutoffs fail, and that resetting the responsible cutoff cures the failure. For a charged cell it asserts the predicted dependence on $\alpha$. A bare Coulomb sum over cells, tapered spherically, is required to equal the Ewald energy plus the surface term within $10^{-2}$ eV; the printed difference is $1.0\times10^{-6}$ eV. The printed geometry shows that the network is strained, so its energy of −51.43 eV per SiO₂ unit belongs to this model cell and not to well-annealed glass.

## Check in Python

```python
"""Ewald energy of a disordered silica network.
Result under test: for a neutral periodic cell the sum
  E = E_real(alpha) + E_rec(alpha) + E_self(alpha)
does not depend on the splitting parameter alpha, and truncated sums agree
within a tolerance if both cutoffs are chosen anew for every alpha.
Symbols: alpha in 1/A, r_cut in A, k_cut in 1/A, charges in e, energies in eV,
edge = cubic cell edge, COULOMB = e^2/(4 pi eps0) in eV A.
Conducting (tin-foil) boundary conditions are used.
"""
from itertools import product
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize
from scipy.special import erfc

COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e10
N_SI, N_O = 64, 128
N_ATOMS = N_SI + N_O
edge = 14.3
volume = edge**3
rng = np.random.default_rng(7)


def nearest_image(d):
    return d - edge * np.round(d / edge)


# ---------- disordered network: four O per Si, two Si per O ----------
BOND = 1.61
OO_LENGTH = BOND * np.sqrt(8 / 3)
SISI_LENGTH = 2 * BOND * np.sin(np.radians(144 / 2))


def oxygen_lists(ends):
    """The four oxygen labels attached to each silicon."""
    return np.argsort(ends.ravel(), kind="stable").reshape(N_SI, 4) // 2


def make_springs(ends, contacts=False):
    """Pair springs (i, j, rest length, stiffness, acts only when short)."""
    owned = oxygen_lists(ends)
    a, b = np.triu_indices(4, 1)
    i = np.concatenate([ends.ravel(), N_SI + owned[:, a].ravel(), ends[:, 0]])
    j = np.concatenate([N_SI + np.repeat(np.arange(N_O), 2),
                        N_SI + owned[:, b].ravel(), ends[:, 1]])
    sizes = [2 * N_O, 6 * N_SI, N_O]
    rest = np.repeat([BOND, OO_LENGTH, SISI_LENGTH], sizes)
    stiff = np.repeat([27.0, 5.0, 2.0], sizes)
    short_only = np.zeros(len(i), bool)
    if contacts:
        free = np.triu(np.ones((N_ATOMS, N_ATOMS), bool), 1)
        free[i, j] = False
        free[j, i] = False
        ci, cj = np.nonzero(free)
        oxygens = (ci >= N_SI).astype(int) + (cj >= N_SI).astype(int)
        i, j = np.concatenate([i, ci]), np.concatenate([j, cj])
        rest = np.concatenate([rest, np.array([3.8, 3.1, 2.9])[oxygens]])
        stiff = np.concatenate([stiff, np.full(len(ci), 5.0)])
        short_only = np.concatenate([short_only, np.ones(len(ci), bool)])
    return i, j, rest, stiff, short_only


def relax(pos, ends, steps, contacts=False):
    i, j, rest, stiff, short_only = make_springs(ends, contacts)

    def energy_gradient(x):
        p = x.reshape(-1, 3)
        d = nearest_image(p[i] - p[j])
        r = np.sqrt((d**2).sum(axis=1)) + 1e-12
        stretch = r - rest
        stretch = np.where(short_only, np.minimum(stretch, 0), stretch)
        g = (stiff * stretch / r)[:, None] * d
        grad = np.column_stack([
            np.bincount(i, g[:, c], N_ATOMS) - np.bincount(j, g[:, c], N_ATOMS)
            for c in range(3)])
        return 0.5 * np.sum(stiff * stretch**2), grad.ravel()

    out = minimize(energy_gradient, pos.ravel(), jac=True, method="L-BFGS-B",
                   options={"maxiter": steps})
    return out.x.reshape(-1, 3), out.fun


def switch_bonds(ends):
    """Exchange one oxygen between two linked silicon atoms."""
    links = {frozenset(map(int, pair)) for pair in ends}
    owned = oxygen_lists(ends)
    while True:
        middle = rng.integers(N_O)
        b, c = (int(v) for v in rng.permutation(ends[middle]))
        o1 = rng.choice(owned[b][owned[b] != middle])
        o2 = rng.choice(owned[c][owned[c] != middle])
        a = int(ends[o1].sum() - b)
        d = int(ends[o2].sum() - c)
        if a == d or frozenset((b, d)) in links or frozenset((a, c)) in links:
            continue
        new = ends.copy()
        new[o1], new[o2] = (a, c), (d, b)
        return new


fcc = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
diamond = np.vstack([fcc, fcc + 0.25])
silicon = np.vstack([diamond + n for n in product(range(2), repeat=3)])
silicon = silicon * edge / 2
sep = nearest_image(silicon[:, None] - silicon[None])
dist = np.sqrt((sep**2).sum(axis=2))
first, second = np.nonzero(np.triu(dist < 1.1 * np.sqrt(3) / 8 * edge, 1))
ends = np.column_stack([first, second])
assert len(ends) == N_O
crystal_links = {frozenset(map(int, pair)) for pair in ends}
oxygen = silicon[first] - 0.5 * sep[first, second]
pos = np.vstack([silicon, oxygen]) + rng.normal(0, 0.1, (N_ATOMS, 3))
pos, strain = relax(pos, ends, 100)
FORCED, TRIALS, KT = 30, 150, 0.3
for move in range(FORCED + TRIALS):
    new_ends = switch_bonds(ends)
    new_pos, new_strain = relax(pos, new_ends, 60)
    if move < FORCED or rng.random() < np.exp(
            min(0.0, (strain - new_strain) / KT)):
        pos, ends, strain = new_pos, new_ends, new_strain
pos, strain = relax(pos, ends, 500, contacts=True)
pos = pos % edge
new_links = sum(frozenset(map(int, p)) not in crystal_links for p in ends)
assert new_links >= 12
arms = nearest_image(pos[ends] - pos[N_SI:, None, :])
arm_len = np.sqrt((arms**2).sum(axis=2))
angles = np.degrees(np.arccos((arms[:, 0] * arms[:, 1]).sum(axis=1)
                              / arm_len.prod(axis=1)))
si_o = np.sqrt((nearest_image(pos[:N_SI, None] - pos[None, N_SI:])**2).sum(2))
four_fold = int(np.sum((si_o < 2.0).sum(axis=1) == 4))
charges = np.repeat([2.4, -1.2], [N_SI, N_O])
assert abs(charges.sum()) < 1e-10

# ---------- Ewald sums ----------
pair_i, pair_j = np.triu_indices(N_ATOMS, 1)
pair_d = nearest_image(pos[pair_i] - pos[pair_j])


def real_part(q, alpha, r_cut):
    qq, total, count = q[pair_i] * q[pair_j], 0.0, 0
    m = int(r_cut / edge + 0.5)
    for n in product(range(-m, m + 1), repeat=3):
        shift = edge * np.array(n)
        r = np.sqrt(((pair_d + shift)**2).sum(axis=1))
        near = r < r_cut
        total += np.sum(qq[near] * erfc(alpha * r[near]) / r[near])
        count += int(near.sum())
        own = np.sqrt(np.sum(shift**2))
        if 0 < own < r_cut:
            total += 0.5 * np.sum(q**2) * erfc(alpha * own) / own
    return COULOMB * total, count


def reciprocal_part(q, alpha, k_cut):
    m = int(k_cut * edge / (2 * np.pi))
    axis = np.arange(-m, m + 1)
    n = np.stack(np.meshgrid(axis, axis, axis, indexing="ij"), -1)
    n = n.reshape(-1, 3)
    x, y, z = n.T
    half = (x > 0) | ((x == 0) & (y > 0)) | ((x == 0) & (y == 0) & (z > 0))
    k = 2 * np.pi / edge * n[half]
    k = k[(k**2).sum(axis=1) <= k_cut**2]
    total = 0.0
    for start in range(0, len(k), 3000):
        part = k[start:start + 3000]
        k2 = (part**2).sum(axis=1)
        structure = np.exp(1j * (part @ pos.T)) @ q
        total += np.sum(np.exp(-k2 / (4 * alpha**2)) / k2
                        * np.abs(structure)**2)
    return COULOMB * 4 * np.pi / volume * total, len(k)


def self_part(q, alpha):
    return -COULOMB * alpha / np.sqrt(np.pi) * np.sum(q**2)


def tail_integral(s):
    return ((0.25 - s**2 / 2) * erfc(s)
            + s * np.exp(-s**2) / (2 * np.sqrt(np.pi)))


def cutoffs(q, alpha, tol):
    """Each truncation estimate is set to half of the tolerance."""
    strength = COULOMB * np.sum(np.abs(q))**2

    def real_excess(s):
        return np.log(strength * 2 * np.pi / (volume * alpha**2)
                      * tail_integral(s) / (tol / 2))

    def rec_excess(s):
        return np.log(strength * alpha / np.sqrt(np.pi) * erfc(s) / (tol / 2))

    s_real, s_rec = brentq(real_excess, 0.3, 9), brentq(rec_excess, 0.3, 9)
    return s_real / alpha, 2 * alpha * s_rec


def ewald(q, alpha, r_cut, k_cut):
    return (real_part(q, alpha, r_cut)[0]
            + reciprocal_part(q, alpha, k_cut)[0] + self_part(q, alpha))


for s in (1.0, 3.0, 5.0):
    numeric = quad(lambda t: t * erfc(t), s, s + 8, epsabs=0, epsrel=1e-10)[0]
    assert abs(tail_integral(s) / numeric - 1) < 1e-7

print(f"Cell edge {edge:.1f} A, volume {volume:.1f} A^3, {N_SI} SiO2 units")
print(f"Charges: Si {charges[0]:+.1f} e, O {charges[-1]:+.1f} e;"
      f" sum|q| = {np.abs(charges).sum():.1f} e,"
      f" sum q^2 = {np.sum(charges**2):.2f} e^2")
print(f"Coulomb constant e^2/(4 pi eps0) = {COULOMB:.6f} eV A")
print(f"Forced switches {FORCED}, annealing trials {TRIALS}, kT {KT:.1f} eV")
print(f"Si-Si links absent from the starting crystal: {new_links} of {N_O}")
print(f"Assigned Si-O length: mean {arm_len.mean():.3f} A,"
      f" standard deviation {arm_len.std():.3f} A")
print(f"Si-O-Si angle: mean {angles.mean():.1f} deg,"
      f" standard deviation {angles.std():.1f} deg")
print(f"Si with exactly four O within 2.0 A: {four_fold} of {N_SI}")

# ---------- independence of alpha at fixed tolerance ----------
TOL = 1e-6
reference = ewald(charges, 0.5, *cutoffs(charges, 0.5, 1e-9))
print(f"Tolerance {TOL:.0e} eV per cell; energies below in eV per cell")
print("alpha(1/A) r_cut(A) k_cut(1/A)  pairs  k-vectors(half space)")
energies, part_lines = [], []
for alpha in (0.2, 0.3, 0.4, 0.6, 0.9):
    r_cut, k_cut = cutoffs(charges, alpha, TOL)
    e_real, n_pairs = real_part(charges, alpha, r_cut)
    e_rec, n_k = reciprocal_part(charges, alpha, k_cut)
    e_self = self_part(charges, alpha)
    energies.append(e_real + e_rec + e_self)
    print(f"{alpha:.1f} {r_cut:8.3f} {k_cut:8.3f} {n_pairs:9d} {n_k:7d}")
    part_lines.append(f"{alpha:.1f} {e_real:14.6f} {e_rec:13.6f}"
                      f" {e_self:14.6f} {energies[-1]:15.8f}")
    assert abs(energies[-1] - reference) < TOL
print("alpha(1/A)  E_real  E_rec  E_self  E_total")
print("\n".join(part_lines))
spread = max(energies) - min(energies)
assert spread < 2 * TOL
print(f"Largest minus smallest total: {spread:.1e} eV")
print(f"Reference total (alpha 0.5 1/A, tolerance 1e-9 eV):"
      f" {reference:.8f} eV")
per_unit = reference / N_SI
print(f"Energy per SiO2 unit: {per_unit:.6f} eV ="
      f" {per_unit * const.e * const.N_A / 1000:.2f} kJ/mol")

# ---------- requested tolerance against actual error ----------
for tol in (1e-1, 1e-3, 1e-5):
    error = abs(ewald(charges, 0.4, *cutoffs(charges, 0.4, tol)) - reference)
    assert error < tol
    print(f"alpha 0.4 1/A: requested {tol:.0e} eV, actual error {error:.1e} eV")

# ---------- frozen cutoffs fail; resetting the responsible one cures ----------
r_fixed, k_fixed = cutoffs(charges, 0.4, TOL)
print("Cutoffs frozen at their alpha = 0.4 1/A values:")
for alpha, culprit in ((0.25, "r_cut"), (0.6, "k_cut")):
    frozen = ewald(charges, alpha, r_fixed, k_fixed) - reference
    r_new, k_new = cutoffs(charges, alpha, TOL)
    if culprit == "r_cut":
        cured = ewald(charges, alpha, r_new, k_fixed) - reference
    else:
        cured = ewald(charges, alpha, r_fixed, k_new) - reference
    assert abs(frozen) > 10 * TOL and abs(cured) < TOL
    print(f"alpha {alpha:.2f} 1/A: error {frozen:+.2e} eV;"
          f" after resetting {culprit} only {cured:+.1e} eV")

# ---------- charged cell: the uncorrected sum depends on alpha ----------
charged = np.repeat([2.5, -1.2], [N_SI, N_O])
net = charged.sum()
raw = [ewald(charged, a, *cutoffs(charged, a, TOL)) for a in (0.3, 0.6)]
predicted = COULOMB * np.pi * net**2 / (2 * volume) * (0.3**-2 - 0.6**-2)
assert abs(raw[0] - raw[1] - predicted) < 2 * TOL
print(f"Si charge {charged[0]:.1f} e, net charge {net:.1f} e:"
      f" E(0.3)-E(0.6) = {raw[0] - raw[1]:.6f} eV,"
      f" background law {predicted:.6f} eV")

# ---------- bare Coulomb sum over cells with a spherical taper ----------
delta = pos[:, None] - pos[None]
dx, dy, dz = (np.ascontiguousarray(delta[:, :, c]) for c in range(3))
r0 = np.sqrt(dx**2 + dy**2 + dz**2)
np.fill_diagonal(r0, np.inf)
bare = 0.5 * charges @ (1 / r0) @ charges
CENTRE, WIDTH, LAST = 6.0, 1.2, 10
for n in product(range(-LAST, LAST + 1), repeat=3):
    size = np.sqrt(n[0]**2 + n[1]**2 + n[2]**2)
    if n <= (0, 0, 0) or size > LAST:
        continue
    r = np.sqrt((dx + n[0] * edge)**2 + (dy + n[1] * edge)**2
                + (dz + n[2] * edge)**2)
    taper = 0.5 * erfc((size - CENTRE) / WIDTH)
    bare += taper * (charges @ (1 / r) @ charges)
bare *= COULOMB
dipole = charges @ pos
surface = COULOMB * 2 * np.pi / (3 * volume) * np.sum(dipole**2)
assert abs(bare - reference - surface) < 1e-2
print(f"Taper of bare sum: centre {CENTRE:.1f}, width {WIDTH:.1f},"
      f" last {LAST} (cell edges)")
print(f"Cell dipole magnitude: {np.sqrt(np.sum(dipole**2)):.4f} e A")
print(f"Bare spherical sum: {bare:.5f} eV")
print(f"Surface term: {surface:.5f} eV")
print(f"Ewald total + surface term: {reference + surface:.5f} eV")
print(f"Difference: {bare - reference - surface:+.1e} eV")
print("checks complete")
```

It prints:

```
Cell edge 14.3 A, volume 2924.2 A^3, 64 SiO2 units
Charges: Si +2.4 e, O -1.2 e; sum|q| = 307.2 e, sum q^2 = 552.96 e^2
Coulomb constant e^2/(4 pi eps0) = 14.399645 eV A
Forced switches 30, annealing trials 150, kT 0.3 eV
Si-Si links absent from the starting crystal: 53 of 128
Assigned Si-O length: mean 1.776 A, standard deviation 0.133 A
Si-O-Si angle: mean 160.1 deg, standard deviation 15.0 deg
Si with exactly four O within 2.0 A: 56 of 64
Tolerance 1e-06 eV per cell; energies below in eV per cell
alpha(1/A) r_cut(A) k_cut(1/A)  pairs  k-vectors(half space)
0.2   23.894    1.970    358073     194
0.3   15.650    2.980    100529     654
0.4   11.586    3.995     40940    1559
0.6    7.580    6.041     11391    5509
0.9    4.956    9.132      3164   18764
alpha(1/A)  E_real  E_rec  E_self  E_total
0.2   -2393.619728      0.332535    -898.463783  -3291.75097532
0.3   -1945.885178      1.829877   -1347.695674  -3291.75097532
0.4   -1503.761534      8.938124   -1796.927566  -3291.75097534
0.6    -732.716094    136.356467   -2695.391348  -3291.75097532
0.9    -152.821610    904.157657   -4043.087022  -3291.75097530
Largest minus smallest total: 3.4e-08 eV
Reference total (alpha 0.5 1/A, tolerance 1e-9 eV): -3291.75097533 eV
Energy per SiO2 unit: -51.433609 eV = -4962.59 kJ/mol
alpha 0.4 1/A: requested 1e-01 eV, actual error 5.4e-04 eV
alpha 0.4 1/A: requested 1e-03 eV, actual error 2.6e-06 eV
alpha 0.4 1/A: requested 1e-05 eV, actual error 1.2e-07 eV
Cutoffs frozen at their alpha = 0.4 1/A values:
alpha 0.25 1/A: error -4.97e-03 eV; after resetting r_cut only -8.2e-10 eV
alpha 0.60 1/A: error -6.10e-03 eV; after resetting k_cut only -2.8e-09 eV
Si charge 2.5 e, net charge 6.4 e: E(0.3)-E(0.6) = 2.640233 eV, background law 2.640233 eV
Taper of bare sum: centre 6.0, width 1.2, last 10 (cell edges)
Cell dipole magnitude: 55.1635 e A
Bare spherical sum: -3260.36710 eV
Surface term: 31.38388 eV
Ewald total + surface term: -3260.36710 eV
Difference: +1.0e-06 eV
checks complete
```
